# Leading Thermal Extension of a Morse Bond, with a Ge–Te Example

## The form of the answer

Let $x$ be the stretch of a bond from the minimum of its potential, and let the motion be classical and along the bond. The momentum part of the Boltzmann factor cancels from the average of $x$, so the masses cannot appear. Near the minimum the potential is $cx^2-gx^3+\dots$, where $c$ is an energy per length squared and $g$ an energy per length cubed.

If $g$ and all higher odd coefficients vanish, the potential is even in $x$ and the mean stretch is zero. The leading stretch is therefore sought in first order in $g$, as a number times $g\,(kT)^p c^q$. Matching lengths gives $-3-2q=1$, so $q=-2$. Matching energies gives $1+p+q=0$, so $p=1$. Hence

$$\langle x\rangle\propto \frac{g\,kT}{c^2}. \tag{1}$$

The Morse potential is

$$V(x)=D\left(1-e^{-ax}\right)^2, \tag{2}$$

with well depth $D$ and inverse width $a$. It has $c=Da^2$ and $g=Da^3$, as equation (11) will show. Equation (1) then becomes $\langle x\rangle\propto kT/(aD)$. The remaining task is to find the number in front, which is $3/4$, and the conditions under which the result holds.

## The average and its range

Put $y=ax$ and $t=kT/D$. The mean stretch is

$$\langle y\rangle=\frac{\int_{-\infty}^{aL} y\,e^{-(1-e^{-y})^2/t}\,dy}{\int_{-\infty}^{aL} e^{-(1-e^{-y})^2/t}\,dy}. \tag{3}$$

The upper limit $L$ is necessary. For large $y$ the potential levels off at $D$, the integrand of the denominator tends to the constant $e^{-1/t}$, and the integral without a limit diverges. Physically, an atom with unlimited room eventually leaves the well. The statement to be shown concerns a bond confined to $x<L$, with $L$ fixed while $t\to0$ and $aL>\ln2$.

## Making the Boltzmann factor Gaussian

Substitute $u=1-e^{-y}$. Then $y=-\ln(1-u)$ and $dy=du/(1-u)$, while $V=Du^2$. With $u_L=1-e^{-aL}<1$, equation (3) becomes

$$\langle y\rangle=\frac{\displaystyle\int_{-\infty}^{u_L}\frac{-\ln(1-u)}{1-u}\,e^{-u^2/t}\,du}{\displaystyle\int_{-\infty}^{u_L}\frac{1}{1-u}\,e^{-u^2/t}\,du}. \tag{4}$$

The asymmetry of the well now sits in the factors multiplying a symmetric Gaussian. For $|u|<1$,

$$\frac1{1-u}=\sum_{n\ge0}u^n,\qquad -\ln(1-u)=\sum_{m\ge1}\frac{u^m}{m}. \tag{5}$$

In the product of these two series, the coefficient of $u^n$ collects every $1/m$ with $m\le n$:

$$\frac{-\ln(1-u)}{1-u}=\sum_{n\ge1}H_nu^n,\qquad H_n=1+\frac12+\dots+\frac1n. \tag{6}$$

The series may be used only where it converges, so the regions $|u|>1/2$ need a bound.

- For $1/2<u<u_L$ the Gaussian is at most $e^{-1/(4t)}$. The integral of $1/(1-u)$ over this region is $aL-\ln2$, and that of $-\ln(1-u)/(1-u)$ is $[(aL)^2-(\ln2)^2]/2$. Both are finite for fixed $L$.
- For $u<-1/2$ both prefactors are smaller than 1 in magnitude. Since $2|u|>1$ there, the Gaussian integral is at most $\int_{-\infty}^{-1/2}2|u|e^{-u^2/t}du=t\,e^{-1/(4t)}$.

These parts are smaller than any power of $t$ as $t\to0$. For $|u|\le1/2$, the series can be cut after $u^5$ with a remainder bounded by a constant times $u^6$, which contributes at order $t^3$ once the integrals are divided by $\sqrt{\pi t}$. Extending the polynomial terms to the whole line again costs an exponentially small amount.

With the normalized weight $e^{-u^2/t}/\sqrt{\pi t}$, odd powers average to zero and

$$\overline{u^2}=\frac t2,\qquad \overline{u^4}=\frac{3t^2}{4}. \tag{7}$$

Since $H_2=3/2$ and $H_4=25/12$, the numerator of (4), divided by $\sqrt{\pi t}$, is

$$N=\frac32\cdot\frac t2+\frac{25}{12}\cdot\frac{3t^2}{4}+O(t^3)=\frac{3t}{4}+\frac{25t^2}{16}+O(t^3). \tag{8}$$

The denominator, divided by the same factor, is $Z=1+t/2+O(t^2)$, so $1/Z=1-t/2+O(t^2)$. Multiplying,

$$\langle y\rangle=\frac{3t}{4}+\left(\frac{25}{16}-\frac{3}{8}\right)t^2+O(t^3)=\frac{3t}{4}+\frac{19t^2}{16}+O(t^3). \tag{9}$$

Division by $a$ gives the result:

$$\boxed{\langle x\rangle=\frac{3kT}{4aD}\left[1+\frac{19}{12}\frac{kT}{D}+O\!\left(\frac{kT}{D}\right)^2\right]} \tag{10}$$

The relative error of the leading term is therefore about $19kT/(12D)$ when $kT\ll D$.

## Which part of the potential is responsible

Expanding $1-e^{-y}=y-y^2/2+y^3/6-\dots$ and squaring gives

$$\frac VD=y^2-y^3+\left(\frac14+\frac13\right)y^4+\dots=y^2-y^3+\frac7{12}y^4+\dots \tag{11}$$

Set $y=\sqrt t\,s$. The Boltzmann factor is $e^{-s^2}\left[1+\sqrt t\,s^3+O(t)\right]$, and therefore

$$\langle y\rangle=\sqrt t\cdot\sqrt t\;\overline{s^4}+O(t^2)=\frac{3t}{4}+O(t^2), \tag{12}$$

because $\overline{s^4}=3/4$ under the weight $e^{-s^2}$. The quartic term multiplies $s$ by an even function at its first appearance, and this averages to zero. It acts first in combination with the cubic term, at order $t^2$. The leading stretch thus measures the cubic asymmetry: compression costs more energy than an equal extension.

The force constant is $K=V''(0)=2Da^2$. Eliminating $D$ from the leading term gives

$$\frac{3kT}{4aD}=\frac{3a\,kT}{2K}. \tag{13}$$

At fixed depth $D$, a larger $a$ reduces the stretch: the cubic coefficient $g$ grows as $a^3$, but the factor $c^2$ that divides it in (1) grows as $a^4$. At fixed stiffness $K$, a larger $a$ increases it because the well becomes shallower and more asymmetric for the same curvature.

The same steps apply to any smooth well $W(x)$ with its minimum at $x=0$ and $W''>0$. The cubic part of the Boltzmann factor is $1-W'''x^3/(6kT)$, and the Gaussian fourth moment is $3(kT/W'')^2$, so

$$\langle x\rangle=-\frac{W'''}{6kT}\,\frac{3(kT)^2}{(W'')^2}=-\frac{W'''kT}{2(W'')^2}, \tag{14}$$

to leading order, with derivatives taken at $x=0$. For the Morse well $W'''=-6Da^3$, and (14) returns $3kT/(4aD)$.

## Force balance and the quantum range

The average of the slope $V'$ over the Boltzmann factor is an integral of a total derivative. It leaves an end term proportional to $e^{-V(L)/kT}$, which is negligible here. Since

$$V'=2aD\left(e^{-y}-e^{-2y}\right)=2aD\left(y-\frac32y^2+\frac76y^3-\dots\right), \tag{15}$$

and $\langle y^3\rangle$ is of order $t^2$, vanishing mean force requires

$$\langle y\rangle=\frac32\langle y^2\rangle+O(t^2). \tag{16}$$

Equipartition gives $\langle y^2\rangle=a^2kT/K=t/2$, and $3t/4$ follows again. The weaker pull on the outer side acts for a longer time, and so balances the stronger push on the inner side.

In a bound stationary quantum state the mean force also vanishes, because the mean momentum does not change in time. Equation (16) then holds to leading order for levels low in the well. A harmonic oscillator of energy $E$ has half its energy in the potential, so $\langle x^2\rangle=E/K$ and $\langle y^2\rangle=E/(2D)$. Hence

$$\langle x\rangle\simeq\frac{3E}{4aD},\qquad E=\frac{\hbar\omega}{2}\coth\frac{\hbar\omega}{2kT},\qquad \omega=\sqrt{\frac{2Da^2}{\mu}}, \tag{17}$$

where $\mu$ is the reduced mass and $E$ is now the thermal mean. For $kT\gg\hbar\omega$, $E\to kT$ and the classical result returns. As $T\to0$ a zero-point stretch $3\hbar\omega/(8aD)$ remains. The growth from the bond length at 0 K is

$$\Delta x\simeq\frac{3(E-\hbar\omega/2)}{4aD}, \tag{18}$$

and its slope in temperature is $3C/(4aD)$, where $C=dE/dT$ is the oscillator heat capacity. The slope vanishes at 0 K. The origin matters: equation (10) counts from the potential minimum, whereas a measurement of bond length against temperature gives differences such as (18).

## A short Ge–Te bond

Take $D=1.8$ eV, $a=12\ \mathrm{nm^{-1}}$ and an equilibrium length $r_0=0.28$ nm. These are illustrative values for a short Ge–Te bond, not fitted to the GeTe molecule or to the vibrations of the crystal. At 300 K, $kT=0.02585$ eV and

$$\frac{3kT}{4aD}=\frac{3\times0.02585\ \mathrm{eV}}{4\times12\ \mathrm{nm^{-1}}\times1.8\ \mathrm{eV}}=8.98\times10^{-4}\ \mathrm{nm}=0.898\ \mathrm{pm}, \tag{19}$$

a strain of 0.32 percent. Direct evaluation of the classical average gives 0.919 pm. The second term of (10) supplies $19t/12=2.3$ percent of the leading value, which is nearly all of the difference.

| $T$ (K) | Leading term (pm) | Two terms (pm) | Full classical average (pm) |
|---|---|---|---|
| 300 | 0.898 | 0.918 | 0.919 |
| 450 | 1.346 | 1.392 | 1.396 |
| 900 | 2.693 | 2.877 | 2.905 |

At 900 K the leading term is 7 percent below the full average. The plateau is not the cause: moving the limit $L$ from 0.5 to 1.0 nm adds about $10^{-6}$ pm at this temperature. The added amount can be estimated by setting $V=D$ there and taking $\sqrt{\pi t}$ for the denominator of (3):

$$\delta\langle x\rangle\simeq\frac{a(L_2^2-L_1^2)}{2}\,\frac{e^{-D/kT}}{\sqrt{\pi kT/D}}. \tag{20}$$

The result fails when $kT$ is no longer small compared with $D$, or when $L$ is so large that (20) competes with the leading term.

The coefficients were also tested numerically from Boltzmann averages at $t=0.002$ and $0.001$. Extrapolation gave 0.74999 for the limit of $\langle y\rangle/t$, against $3/4$, and 0.49999 for that of $\langle y^2\rangle/t$, against $1/2$.

For the quantum correction, the atomic masses 72.63 u and 127.60 u give $\hbar\omega=0.0216$ eV, comparable with $kT$ at room temperature. The mean oscillator energy is 0.0273 eV, slightly above $kT$. Diagonalizing the Morse Hamiltonian gives a stretch of 0.971 pm from the minimum at 300 K, which is 0.052 pm more than the classical average; the difference between equation (17) and its classical limit $3kT/(4aD)$ is the same to two digits. Of this stretch, 0.376 pm is already present at 0 K. The growth from 0 to 300 K is therefore 0.595 pm, about 65 percent of the classical stretch from the minimum. Equation (18) gives 0.574 pm, 3.5 percent below the diagonalized value. The heat-capacity factor $C/k$ is 0.94 at 300 K, so the local slope is already close to classical although the accumulated growth is not.

## What the surroundings change

**Free rotation.** An isolated pair that moves in three dimensions carries the radial weight $r^2=(r_0+x)^2\simeq r_0^2(1+2x/r_0)$. To leading order this adds

$$\frac{2\langle x^2\rangle}{r_0}=\frac{2}{r_0}\,\frac{kT}{2Da^2}=\frac{kT}{a^2Dr_0}, \tag{21}$$

or 0.356 pm at 300 K, 40 percent of the leading stretch. In a solid the transverse motion is hindered, so this number applies to the free pair and only indicates that transverse motion can matter.

**An opposite bond.** In crystalline GeTe at room temperature, a Ge atom has short bonds on one side and longer ones on the other. Consider a chain Te–Ge···Te with both Te atoms clamped, a short bond of 0.28 nm and a long one of 0.32 nm. Give both the same Morse potential, so that the long bond is stretched by $s=0.04$ nm. Its static pull on Ge is assumed to be balanced by a constant force from the rest of the lattice:

$$W(x)=V(x)+V(s-x)+V'(s)\,x. \tag{22}$$

The last term makes $W'(0)=V'(0)-V'(s)+V'(s)=0$. Differentiating (15) with respect to $x$ gives

$$V''=2Da^2\left(2e^{-2y}-e^{-y}\right),\qquad V'''=-2Da^3\left(4e^{-2y}-e^{-y}\right). \tag{23}$$

Define $h_2=2e^{-2as}-e^{-as}$ and $h_3=4e^{-2as}-e^{-as}$. The third derivative of $V(s-x)$ changes sign because its argument decreases with $x$. Thus

$$W''(0)=2Da^2(1+h_2),\qquad W'''(0)=-2Da^3(3-h_3), \tag{24}$$

and (14) yields

$$\langle x\rangle=\frac{kT}{4aD}\,\frac{3-h_3}{(1+h_2)^2}. \tag{25}$$

With $as=0.48$, $h_2=0.147$ and $h_3=0.913$. The factor relative to the single bond is

$$\frac{3-0.913}{3\times(1.147)^2}=0.53. \tag{26}$$

The leading stretch at 300 K falls from 0.898 to 0.475 pm; the full classical average in this well is 0.458 pm. At this value of $s$ the long bond adds stiffness and, being reversed in direction, cancels part of the asymmetry. The reduction depends strongly on $s$: the full classical average is 0.34 of the single-bond value for $s=0.03$ nm, 0.50 for 0.04 nm and 0.67 for 0.05 nm. Beyond $s=\ln2/a\approx0.058$ nm, $h_2$ is negative and the long bond lowers the stiffness. Because the outer atoms are clamped, the long bond shortens by as much as the short one lengthens. The chain does not expand at all, although the short bond does.

## Reading the result for phase-change materials

GeTe and its alloys with antimony telluride are used in phase-change memory. Of the three temperatures, 300 K represents storage, 450 K is roughly where amorphous GeTe crystallizes, and 900 K lies below the melting point of GeTe. On heating, the average crystal structure of GeTe loses its alternation of short and long bonds at roughly 700 K. The 900 K row therefore holds fixed a bond potential that the real crystal may not keep, and it serves to show the size of the higher-order terms.

Dividing the leading stretch by $r_0T$ gives a bond expansion coefficient of $1.07\times10^{-5}\ \mathrm{K^{-1}}$. This is a plausible magnitude for a solid, but it is not a prediction for the GeTe lattice. One assumption that real material breaks is the isolation of the bond: in the clamped chain with the lengths chosen here and a constant balancing force, one opposite neighbour nearly halves the stretch. The size and even the direction of this change depend on the form assumed for the lattice force. If the lattice also adds a negative curvature of $0.2K$, $0.3K$ or $0.4K$ to (22), the full average at 300 K becomes 0.72, 0.90 or 1.14 of the single-bond value. A balancing force linear in the distance from the midpoint, which keeps the two mirror positions of Ge equivalent, leaves a curvature of only $0.16K$ and a barrier of about 4 meV, below $kT$ at 300 K, so that an expansion about one minimum no longer applies. That estimate has limits of its own. Equation (23) shows that $V''>0$ for $ax<\ln2$, so two identical Morse bonds sharing a total length of 0.60 nm, each stretched by 0.02 nm with $ax=0.24$, would hold Ge stably at the midpoint. With $r_0=0.28$ nm the alternation must therefore come from interactions outside the pair model, represented here by the constant force. With the same $D$ and $a$ but $r_0=0.240$ nm, the two bonds alone have minima at 0.28 and 0.32 nm, though the barrier between them is only 1.4 meV, too small to hold the alternation at 300 K. Long-range forces between polar atoms, bond-angle forces and the temperature dependence of the alternation are not included, and a lattice expansion coefficient requires them.

The numerical output follows.

## Numbers as computed

```
Well depth D = 1.80 eV
Inverse width a = 12.0 1/nm
Short bond length r0 = 0.280 nm
Long opposite bond length = 0.320 nm
Symbolic first and second coefficients = 3/4, 19/16
Numerical limit of a<x>/t = 0.74999
Numerical second coefficient = 1.198
Numerical limit of a^2<x^2>/t = 0.49999
300 K: kT = 0.02585 eV, t = 0.01436
300 K: leading stretch = 0.8976 pm
300 K: two-term stretch = 0.9181 pm
300 K: full classical stretch = 0.9190 pm
300 K: leading strain = 0.321 percent
450 K: kT = 0.03878 eV, t = 0.02154
450 K: leading stretch = 1.3465 pm
450 K: two-term stretch = 1.3924 pm
450 K: full classical stretch = 1.3955 pm
450 K: leading strain = 0.481 percent
900 K: kT = 0.07756 eV, t = 0.04309
900 K: leading stretch = 2.6929 pm
900 K: two-term stretch = 2.8766 pm
900 K: full classical stretch = 2.9047 pm
900 K: leading strain = 0.962 percent
Leading bond expansion coefficient = 1.069e-05 1/K
Atomic masses Ge, Te = 72.63, 127.60 u
Force constant = 518.4 eV/nm^2
Vibrational quantum = 0.02164 eV
Mean oscillator energy at 300 K = 0.02734 eV
Zero-point stretch, formula = 0.3757 pm
Zero-point stretch, diagonalized = 0.3765 pm
Quantum stretch at 300 K = 0.9711 pm
Quantum minus classical at 300 K = 0.0522 pm
Same difference, formula = 0.0518 pm
Growth 0 to 300 K, diagonalized = 0.5947 pm
Growth 0 to 300 K, formula = 0.5738 pm
Heat-capacity factor at 300 K = 0.9436
Rotation term at 300 K = 0.3562 pm
Full stretch with rotation at 300 K = 1.2899 pm
Opposite bond h2, h3 = 0.1470, 0.9128
Opposite bond: factor on leading stretch = 0.5288
Opposite bond: leading at 300 K = 0.4747 pm
Opposite bond: full at 300 K = 0.4580 pm
Plateau from 0.5 to 1.0 nm at 900 K adds 1.01e-06 pm
```
